# How free carriers change the longitudinal–transverse optical splitting in polar crystals: a program that tests the result

```python
# Result under test (Hartree atomic units). Static free-carrier screening of the LO-TO term:
#   C(q) = C_an + (4 pi/Omega) (q.Z)(q.Z) / [q.eps.q - 4 pi chi(q)],  -chi(q->0) = N = dn/dmu,
#   cubic diatomic: w_L^2 = w_TO^2 + Delta2*s,  s = q^2/(q^2+qs^2),  qs^2 = 4 pi N/eps,
#   Delta2 = 4 pi Z^2/(Omega eps M); and its limits (Lindhard curvature, dynamic response).
# Omega cell volume, eps clamped-ion dielectric constant, Z Born charge, M reduced mass,
# m carrier mass, n carrier density, mu chemical potential, chi carrier density response,
# wp plasma frequency sqrt(4 pi n/(eps m)), s screening factor of the LO-TO term.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.special import expit

pi = np.pi
Ha = sc.physical_constants['Hartree energy'][0]
bohr = sc.physical_constants['Bohr radius'][0]
amu = sc.atomic_mass / sc.m_e
meV = Ha / sc.e * 1e3
Omega, eps, Z, wTO, m, T = 300.0, 5.0, 2.0, 1.0e-3, 0.2, 300.0
M1, M2 = 30 * amu, 60 * amu
M = M1 * M2 / (M1 + M2)
kT = sc.k * T / Ha
Delta2 = 4 * pi * Z**2 / (Omega * eps * M)
wLO = np.sqrt(wTO**2 + Delta2)
xg, wg = np.polynomial.legendre.leggauss(600)

class Gas:
    def __init__(self, n):
        self.n = n
        self.kF = (3 * pi**2 * n)**(1 / 3)
        self.EF = self.kF**2 / (2 * m)
        self.K = np.sqrt(2 * m * (self.EF + 40 * kT))
        self.mu = brentq(lambda u: self.dens(u) / n - 1, -30 * kT, self.EF + kT, xtol=1e-18, rtol=1e-14)
        h = 0.05 * kT
        f = [self.dens(self.mu + j * h) for j in (-2, -1, 0, 1, 2)]
        self.N = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * h)
        self.Np = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * h * h)
        self.qs = np.sqrt(4 * pi * self.N / eps)
        self.wp = np.sqrt(4 * pi * n / (eps * m))
    def dens(self, mu):  # radial quadrature of the Fermi function
        k = 0.5 * self.K * (xg + 1)
        return 0.5 * self.K * np.sum(wg * k**2 * expit((mu - k**2 / (2 * m)) / kT)) / pi**2
    def g(self, e, mu=None):  # occupation summed over spin and transverse momenta
        mu = self.mu if mu is None else mu
        return m * kT / pi * np.logaddexp(0.0, (mu - e) / kT)
    def chi(self, q, w):  # retarded Lindhard function at temperature T
        k = self.K * xg
        gk = self.g(k**2 / (2 * m))
        def H(s):
            gs = self.g(s * s / (2 * m))
            return (self.K * np.sum(wg * (gk - gs) / (s - k))
                    + gs * np.log(abs((s + self.K) / (s - self.K))) - 1j * pi * gs)
        return m / (2 * pi * q) * (H(m * w / q - q / 2) - H(m * w / q + q / 2))
    def s(self, q, w=0.0):
        return eps * q * q / (eps * q * q - 4 * pi * self.chi(q, w))
    def sTF(self, q):
        return q * q / (q * q + self.qs**2)

hi, lo = Gas(1.5e-5), Gas(1.5e-8)

# ---- tensor formula against direct minimization over electronic polarization and carriers
rng = np.random.default_rng(1)
Zt = rng.normal(size=(3, 3, 3)); Zt -= Zt.mean(axis=0)
A = rng.normal(size=(3, 3)); epst = 3 * np.eye(3) + A @ A.T
B = rng.normal(size=(9, 9)); Pr = np.eye(9) - np.kron(np.ones((3, 3)) / 3, np.eye(3))
Can = 0.01 * Pr @ B @ B.T @ Pr
def minimized(q, N):
    nv = 13 if N > 0 else 12
    Hm = np.zeros((nv, nv), complex)
    Hm[:9, :9] = Can
    Hm[9:12, 9:12] = Omega * np.linalg.inv((epst - np.eye(3)) / (4 * pi))
    w = np.zeros(nv, complex)  # total charge amplitude = w . variables
    w[:9] = -1j * np.einsum('a,kab->kb', q, Zt).ravel() / Omega
    w[9:12] = -1j * q
    if N > 0:
        Hm[12, 12] = Omega / N; w[12] = -1.0
    Hm += Omega * 4 * pi / (q @ q) * np.outer(w.conj(), w)
    return (Hm[:9, :9] - Hm[:9, 9:] @ np.linalg.solve(Hm[9:, 9:], Hm[9:, :9])).real
def formula(q, N):
    v = np.einsum('a,kab->kb', q, Zt).ravel()
    return Can + 4 * pi / Omega * np.outer(v, v) / (q @ epst @ q + 4 * pi * N)
tens_err = 0.0
for _ in range(10):
    q = 0.05 * rng.normal(size=3)
    for N in (0.0, hi.N):
        ref = formula(q, N)
        tens_err = max(tens_err, np.abs(minimized(q, N) - ref).max() / np.abs(ref - Can).max())
assert tens_err < 1e-8
ex, ez = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
nrm = np.linalg.norm
aniso0 = nrm(minimized(1e-3 * ex, 0) - minimized(1e-3 * ez, 0))
anisoN = nrm(minimized(1e-3 * ex, hi.N) - minimized(1e-3 * ez, hi.N))
halving = nrm(minimized(1e-3 * ex, hi.N) - Can) / nrm(minimized(5e-4 * ex, hi.N) - Can)
halving0 = nrm(minimized(1e-3 * ex, 0) - Can) / nrm(minimized(5e-4 * ex, 0) - Can)
assert anisoN < 2e-3 * aniso0 and abs(halving - 4) < 1e-2 and abs(halving0 - 1) < 1e-6

# ---- dn/dmu limits, long-wave limit and curvature of chi, closed-form check of chi
N_deg = m * hi.kF / pi**2 * (1 - pi**2 / 12 * (kT / hi.EF)**2)
Nc = 2 * (m * kT / (2 * pi))**1.5
N_non = lo.n / kT * (1 - lo.n / (2**1.5 * Nc))
assert abs(hi.N / N_deg - 1) < 5e-4 and abs(lo.N / N_non - 1) < 1e-3
assert abs(hi.qs * hi.kF / m / (np.sqrt(3) * hi.wp) - 1) < 3e-3
for G, q in ((hi, 0.01), (lo, 0.003)):
    assert abs(-G.chi(1e-4, 0).real / G.N - 1) < 1e-5
    assert abs((G.N + G.chi(q, 0).real) / (q * q * G.Np / (12 * m)) - 1) < 1e-2
def chi_average(G, q, w):  # thermal average of the closed zero-temperature form
    sm, sp = m * w / q - q / 2, m * w / q + q / 2
    I = lambda s, k: 2 * k * s + (k * k - s * s) * (np.log(abs((s + k) / (s - k))) - 1j * pi * (abs(s) < k))
    def f(k):
        x = expit((G.mu - k * k / (2 * m)) / kT)
        return m / (4 * pi**2 * q) * (I(sm, k) - I(sp, k)) * x * (1 - x) / kT * k / m
    pts = sorted({p for p in (abs(sm), abs(sp), G.kF) if 0 < p < G.K})
    o = dict(points=pts, limit=400, epsabs=1e-10 * G.N, epsrel=1e-9)
    return quad(lambda k: f(k).real, 0, G.K, **o)[0] + 1j * quad(lambda k: f(k).imag, 0, G.K, **o)[0]
for G, q, w in ((hi, 0.06, 0), (hi, 0.16, 0), (hi, 0.06, wLO), (hi, 0.003, wTO), (lo, 0.006, wLO), (lo, 0.02, wTO)):
    assert abs(G.chi(q, w) / chi_average(G, q, w) - 1) < 1e-6

# ---- frozen wave u0 sin(qx): self-consistent Schroedinger-Poisson, restoring force on the ions
def scf_factor(G, q):
    J = int(np.ceil(G.K / q)) + 2; nk = max(4, int(np.ceil(q / 0.0015))); nb = 2 * J + 1
    ks = q * ((np.arange(nk) + 0.5) / nk - 0.5)
    kin = (ks[:, None] + q * np.arange(-J, J + 1))**2 / (2 * m)
    unit = 1e-5; u0 = unit * eps * q * Omega / (4 * pi * Z); wk = q / (nk * 2 * pi)
    bound = np.array([-q * Z * u0 / Omega, 0.0]); js = np.array([1, 2])
    def res(x):
        V = sum(-0.5 * unit * x[j - 1] * (np.eye(nb, k=j) + np.eye(nb, k=-j)) for j in js)
        e, U = np.linalg.eigh(kin[:, :, None] * np.eye(nb) + V)
        mu = brentq(lambda u: wk * G.g(e, u).sum() / G.n - 1, G.mu - kT, G.mu + kT, xtol=1e-18, rtol=1e-14)
        rho = ((U * G.g(e, mu)[:, None, :]) @ U.transpose(0, 2, 1)).sum(axis=0)
        dn = np.array([2 * wk * np.trace(rho, offset=int(j)) for j in js])
        return x - 4 * pi * (bound - dn) / (eps * (js * q)**2) / unit
    x = np.zeros(2)
    for _ in range(3):
        r = res(x)
        Jm = np.array([(res(x + 0.05 * d) - r) / 0.05 for d in np.eye(2)]).T
        x = x - np.linalg.solve(Jm, r)
    assert np.abs(res(x)).max() < 1e-7
    w2 = wTO**2 - Z * q * unit * x[0] / (M * u0)
    return (w2 - wTO**2) / Delta2
ratios = (0.25, 0.5, 1.0, 2.0)
scf = [scf_factor(hi, r * hi.qs) for r in ratios]
for r, v in zip(ratios, scf):
    assert abs(v / hi.s(r * hi.qs).real - 1) < 1e-4
q = 0.25 * hi.qs
assert abs((1 - hi.sTF(q) / scf[0]) / (q * q * hi.Np / (12 * m * hi.N) * (1 - hi.sTF(q))) - 1) < 0.05
scf_lo = scf_factor(lo, lo.qs)
assert abs(scf_lo / lo.s(lo.qs).real - 1) < 1e-4

# ---- real-space Yukawa lattice sum, CsCl structure, charges +Z and -Z
a = Omega**(1 / 3); Rc = 20 / hi.qs; L = int(Rc / a) + 2
ii = np.arange(-L, L + 1)
grid = np.stack(np.meshgrid(ii, ii, ii, indexing='ij'), -1).reshape(-1, 3)
pairs = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
def shell(offset):
    r = a * (grid + offset); d = nrm(r, axis=1); keep = (d > 1e-9) & (d < Rc); r, d = r[keep], d[keep]
    v = np.exp(-hi.qs * d) / (eps * d); v1 = -v * (hi.qs + 1 / d); v2 = v * (hi.qs**2 + 2 * hi.qs / d + 2 / d**2)
    return r, np.array([(v2 - v1 / d) * r[:, i] * r[:, j] / d**2 + (i == j) * v1 / d for i, j in pairs])
same, other = shell(0.0), shell(0.5)
def hess(sh, q):
    c = sh[1] @ np.cos(sh[0] @ q); S = np.zeros((3, 3))
    for val, (i, j) in zip(c, pairs):
        S[i, j] = S[j, i] = val
    return S
S0, O0 = hess(same, np.zeros(3)), hess(other, np.zeros(3))
spring = (M * wTO**2 + Z**2 * O0[0, 0]) * np.eye(3)  # fixes the q = 0 optical frequency
def lattice_split(q):
    d = -Z**2 * (hess(same, q) - S0) - Z**2 * O0 + spring
    o = Z**2 * hess(other, q) - spring
    e = np.linalg.eigvalsh(np.block([[d / M1, o / np.sqrt(M1 * M2)], [o / np.sqrt(M1 * M2), d / M2]]))
    return (e[5] - 0.5 * (e[3] + e[4])) / Delta2
worst = 0.0; lat = {}
for dv in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    for r in (0.05,) + ratios:
        q = r * hi.qs; lat[dv, r] = lattice_split(q * np.array(dv) / nrm(dv))
        worst = max(worst, abs(lat[dv, r] - hi.sTF(q)) / (q * a)**2)
assert worst < 0.15  # short-range dispersion of order (q a)^2 is outside the long-wave formula

# ---- dynamic response
def mode(G, q, b0, b1):
    f = lambda w: w * w - wTO**2 - Delta2 * G.s(q, w).real
    w = brentq(f, b0, b1, xtol=1e-14)
    width = 2 * Delta2 * abs(G.s(q, w).imag) / ((f(w + 1e-7) - f(w - 1e-7)) / 2e-7)
    return w, width
wL = lambda s: np.sqrt(wTO**2 + Delta2 * s)
drude = lambda G: np.sqrt(np.sort(np.roots([1, -(wLO**2 + G.wp**2), G.wp**2 * wTO**2]).real))
q0 = 2e-4
hs, hw = mode(hi, hi.qs, 0.9 * wTO, wLO); h0, _ = mode(hi, q0, 0.9 * wTO, wLO)
ls, lw = mode(lo, lo.qs, wLO, 1.3 * wLO); l0, _ = mode(lo, q0, wLO, 1.3 * wLO)
assert abs(hs / wL(scf[2]) - 1) < 1e-3
assert ls > wLO and ls / wL(scf_lo) > 1.1
assert h0 < wTO and abs((h0**2 - wTO**2) / (drude(hi)[0]**2 - wTO**2) - 1) < 1e-2
assert abs((l0**2 - wLO**2) / (drude(lo)[1]**2 - wLO**2) - 1) < 1e-2
for G, w, gam in ((hi, hs, hw), (lo, ls, lw)):
    pk = minimize_scalar(lambda x: (1 / (x * x - wTO**2 - Delta2 * G.s(G.qs, x))).imag,
                         bounds=(w - 4 * gam, w + 4 * gam), method='bounded', options={'xatol': 1e-9}).x
    assert abs(pk - w) < 0.1 * gam
smax = max(abs(hi.s(q, wTO)) for q in np.geomspace(q0, 0.2 * hi.qs, 60))
assert smax < 0.045

print(f"Omega = {Omega:.0f} bohr^3, a = {a:.4f} bohr, eps = {eps:.0f}, Z = {Z:.0f}, m = {m}")
print(f"masses {M1/amu:.0f} u, {M2/amu:.0f} u; reduced M = {M/amu:.0f} u = {M:.1f} m_e")
print(f"T = {T:.0f} K, kT = {kT:.5e} Ha, Nc = {Nc:.4e} bohr^-3")
print(f"Delta2 = {Delta2:.5e} Ha^2")
print(f"wTO = {wTO:.5e} Ha = {wTO*meV:.3f} meV; wLO = {wLO:.5e} Ha = {wLO*meV:.3f} meV")
for name, G, lim in (("high", hi, N_deg), ("low", lo, N_non)):
    print(f"[{name}] n = {G.n:.2e} bohr^-3 = {G.n/(bohr*100)**3:.3e} cm^-3")
    print(f"[{name}] kF = {G.kF:.5f} 1/bohr, EF = {G.EF:.4e} Ha, mu = {G.mu:.4e} Ha")
    print(f"[{name}] N = {G.N:.5e}, limit formula {lim:.5e} bohr^-3/Ha")
    print(f"[{name}] 4 pi N = {4*pi*G.N:.5e} bohr^-2, N' = {G.Np:.4e} bohr^-3/Ha^2")
    print(f"[{name}] qs = {G.qs:.5f} 1/bohr = {G.qs/(bohr*1e10):.5f} 1/angstrom, qs*a = {G.qs*a:.4f}")
    print(f"[{name}] TF scale sqrt(12 m N/N') = {np.sqrt(12*m*G.N/G.Np):.5f} 1/bohr")
    print(f"[{name}] wp = {G.wp:.4e} Ha, wp/wLO = {G.wp/wLO:.3f}, wp/qs = {G.wp/G.qs:.4f} a.u. velocity")
print(f"[high] vF = {hi.kF/m:.4f} a.u., qs vF/wp = {hi.qs*hi.kF/m/hi.wp:.4f}, wTO/vF = {wTO*m/hi.kF:.5f} 1/bohr")
print("[high] q/qs | s TF | s Lindhard | s SCF | s lattice [100] | wL TF (Ha) | wL TF (meV)")
for r, v in zip(ratios, scf):
    q = r * hi.qs
    print(f"  {r:.2f} | {hi.sTF(q):.5f} | {hi.s(q).real:.5f} | {v:.5f} | {lat[(1,0,0),r]:.5f} | "
          f"{wL(hi.sTF(q)):.5e} | {wL(hi.sTF(q))*meV:.3f}")
print(f"lattice s at q=0.05qs: [100] {lat[(1,0,0),0.05]:.6f} [110] {lat[(1,1,0),0.05]:.6f} "
      f"[111] {lat[(1,1,1),0.05]:.6f} TF {hi.sTF(0.05*hi.qs):.6f}")
print(f"lattice: largest |s - s TF|/(q a)^2 = {worst:.4f}")
print(f"tensor test: max relative error = {tens_err:.1e}")
print(f"tensor test: direction dependence doped/undoped at q=1e-3 1/bohr = {anisoN/aniso0:.2e}")
print(f"tensor test: ratio on halving q: doped {halving:.4f}, undoped {halving0:.4f}")
print(f"[low] at q=qs: s TF {lo.sTF(lo.qs):.5f}, Lindhard {lo.s(lo.qs).real:.5f}, SCF {scf_lo:.5f}")
for name, G, w, gam, v in (("high", hi, hs, hw, scf[2]), ("low", lo, ls, lw, scf_lo)):
    print(f"[{name}] q=qs: static wL {wL(v):.5e} Ha = {wL(v)*meV:.3f} meV")
    print(f"[{name}] q=qs: dynamic wL {w:.5e} Ha = {w*meV:.3f} meV, width {gam:.3e} Ha")
for name, G, w in (("high", hi, h0), ("low", lo, l0)):
    d = drude(G)
    print(f"[{name}] q={q0:.0e} 1/bohr: static {wL(G.sTF(q0)):.5e} Ha, dynamic {w:.5e} Ha = {w*meV:.3f} meV")
    print(f"[{name}] Drude roots {d[0]:.5e} Ha, {d[1]:.5e} Ha")
print(f"[high] largest |s(q,wTO)| for {q0:.0e} 1/bohr <= q <= 0.2 qs: {smax:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Omega = 300 bohr^3, a = 6.6943 bohr, eps = 5, Z = 2, m = 0.2
masses 30 u, 60 u; reduced M = 20 u = 36457.8 m_e
T = 300 K, kT = 9.50043e-04 Ha, Nc = 3.3260e-07 bohr^-3
Delta2 = 9.19154e-07 Ha^2
wTO = 1.00000e-03 Ha = 27.211 meV; wLO = 1.38534e-03 Ha = 37.697 meV
[high] n = 1.50e-05 bohr^-3 = 1.012e+20 cm^-3
[high] kF = 0.07630 1/bohr, EF = 1.4553e-02 Ha, mu = 1.4502e-02 Ha
[high] N = 1.54058e-03, limit formula 1.54067e-03 bohr^-3/Ha
[high] 4 pi N = 1.93595e-02 bohr^-2, N' = 5.3509e-02 bohr^-3/Ha^2
[high] qs = 0.06222 1/bohr = 0.11759 1/angstrom, qs*a = 0.4166
[high] TF scale sqrt(12 m N/N') = 0.26286 1/bohr
[high] wp = 1.3729e-02 Ha, wp/wLO = 9.911, wp/qs = 0.2206 a.u. velocity
[low] n = 1.50e-08 bohr^-3 = 1.012e+17 cm^-3
[low] kF = 0.00763 1/bohr, EF = 1.4553e-04 Ha, mu = -2.9289e-03 Ha
[low] N = 1.55413e-05, limit formula 1.55370e-05 bohr^-3/Ha
[low] 4 pi N = 1.95297e-04 bohr^-2, N' = 1.5850e-02 bohr^-3/Ha^2
[low] qs = 0.00625 1/bohr = 0.01181 1/angstrom, qs*a = 0.0418
[low] TF scale sqrt(12 m N/N') = 0.04851 1/bohr
[low] wp = 4.3416e-04 Ha, wp/wLO = 0.313, wp/qs = 0.0695 a.u. velocity
[high] vF = 0.3815 a.u., qs vF/wp = 1.7290, wTO/vF = 0.00262 1/bohr
[high] q/qs | s TF | s Lindhard | s SCF | s lattice [100] | wL TF (Ha) | wL TF (meV)
  0.25 | 0.05882 | 0.05902 | 0.05902 | 0.05844 | 1.02668e-03 | 27.937
  0.50 | 0.20000 | 0.20229 | 0.20229 | 0.19848 | 1.08804e-03 | 29.607
  1.00 | 0.50000 | 0.51496 | 0.51496 | 0.49392 | 1.20813e-03 | 32.875
  2.00 | 0.80000 | 0.84588 | 0.84588 | 0.77557 | 1.31732e-03 | 35.846
lattice s at q=0.05qs: [100] 0.002479 [110] 0.002481 [111] 0.002482 TF 0.002494
lattice: largest |s - s TF|/(q a)^2 = 0.0352
tensor test: max relative error = 7.8e-15
tensor test: direction dependence doped/undoped at q=1e-3 1/bohr = 4.79e-04
tensor test: ratio on halving q: doped 3.9995, undoped 1.0000
[low] at q=qs: s TF 0.50000, Lindhard 0.50414, SCF 0.50414
[high] q=qs: static wL 1.21381e-03 Ha = 33.029 meV
[high] q=qs: dynamic wL 1.21377e-03 Ha = 33.028 meV, width 1.621e-05 Ha
[low] q=qs: static wL 1.20971e-03 Ha = 32.918 meV
[low] q=qs: dynamic wL 1.43783e-03 Ha = 39.125 meV, width 1.363e-05 Ha
[high] q=2e-04 1/bohr: static 1.00000e-03 Ha, dynamic 9.97567e-04 Ha = 27.145 meV
[high] Drude roots 9.97558e-04 Ha, 1.37630e-02 Ha
[low] q=2e-04 1/bohr: static 1.00047e-03 Ha, dynamic 1.41919e-03 Ha = 38.618 meV
[low] Drude roots 3.05925e-04 Ha, 1.41918e-03 Ha
[high] largest |s(q,wTO)| for 2e-04 1/bohr <= q <= 0.2 qs: 0.0382
ALL CHECKS PASSED
```
